**Dose swing of EUV resist on silicon**

For a resist film of thickness D, the dose at its foot, relative to the same film on an index-matched substrate, swings with thickness by S = 4x/(1+x²), where x = |r01 r12| exp(−αD). Here r01 and r12 are the reflection amplitudes at the vacuum/resist and resist/silicon interfaces, and α is the absorption coefficient. The program integrates the wave equation upward from the substrate and asserts that the resulting foot doses, depth-averaged doses and energy balance agree with the derived formulas. It also asserts that doubling the index contrast of lossless media raises the swing about fourfold, and that the swing stays below 0.1 % without film absorption. For a 30 nm organic resist with rough typical indices at 13.5 nm, the output shows a foot-dose swing of 0.035 %. The standing wave in depth is much larger, at 3.9 %, and the depth-averaged dose swings by 0.13 %, above the 0.1 % bound. An illustrative 20 nm film of higher index contrast, 0.95 + 0.02i, also exceeds the bound, with a foot-dose swing of 0.20 %. S-polarized light at the angle for aperture 0.33, a 1.5 nm native oxide and a 2 % source bandwidth, each taken alone, leave the organic film's foot-dose swing below 0.05 %.

## Check in Python

```python
"""
Dose swing of a resist film on silicon in extreme-ultraviolet light.

Result under test: at normal incidence the dose at the foot of the resist,
relative to the same film on an index-matched substrate, varies with film
thickness D by the peak-to-valley fraction
    S = 4 x / (1 + x^2),   x = |r01 r12| exp(-alpha D).
r01, r12: reflection amplitudes vacuum/resist and resist/silicon.
alpha: absorption coefficient; q: wavenumber of the standing-wave fringes.
The depth-averaged dose instead has the leading-order swing
    4 exp(-alpha D) |r12| |r01 + i/(q D B)|,
    B = (1 - exp(-alpha D)) / (alpha D).
Complex indices are n + i k, with time factor exp(-i omega t).
The independent road integrates the wave equation upward from the substrate.
Lengths are in nm.
"""
import numpy as np
from scipy import constants
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq


def integrate_film(n_film, n_sub, wavelength, heights, sine=0.0, under=None):
    """Fields and doses for films whose thicknesses are the given heights."""
    k0 = 2 * np.pi / wavelength

    def normal_wavenumber(n):
        return k0 * np.sqrt(complex(n) ** 2 - sine ** 2)

    def climb(n, start, stop, samples):
        k_squared = normal_wavenumber(n) ** 2

        def slope(u, y):
            return [-y[1], k_squared * y[0], abs(y[0]) ** 2]
        answer = solve_ivp(slope, (0, stop), start, method="DOP853",
                           t_eval=samples, rtol=1e-11, atol=1e-13,
                           max_step=wavelength / 20)
        assert answer.success
        return answer.y

    state = np.array([1, 1j * normal_wavenumber(n_sub), 0], dtype=complex)
    if under is not None:
        n_under, thickness = under
        state = climb(n_under, state, thickness, [thickness])[:, -1]
        state[2] = 0
    field, gradient, integral = climb(n_film, state, heights[-1], heights)
    k_vacuum = k0 * np.sqrt(1 - sine ** 2)
    incident = (field + gradient / (1j * k_vacuum)) / 2
    reflected = (field - gradient / (1j * k_vacuum)) / 2
    flux = abs(incident) ** 2
    return {"profile": abs(field) ** 2,
            "foot": abs(state[0]) ** 2 / flux,
            "mean": integral.real / (heights * flux),
            "reflection": reflected / incident,
            "transmittance": complex(n_sub).real / flux}


def peak_to_valley(curve):
    return 2 * (curve.max() - curve.min()) / (curve.max() + curve.min())


def one_period(n_film, wavelength, thickness, sine=0.0):
    root = np.sqrt(complex(n_film) ** 2 - sine ** 2).real
    period = wavelength / (2 * root)
    return np.linspace(thickness - period / 2, thickness + period / 2, 401)


def relative_dose(kind, n_film, n_sub, wavelength, heights, **options):
    real = integrate_film(n_film, n_sub, wavelength, heights, **options)
    sine = options.get("sine", 0.0)
    matched = integrate_film(n_film, n_film, wavelength, heights, sine=sine)
    return real[kind] / matched[kind]


def numerical_swing(kind, n_film, n_sub, wavelength, thickness, **options):
    heights = one_period(n_film, wavelength, thickness,
                         options.get("sine", 0.0))
    return peak_to_valley(relative_dose(kind, n_film, n_sub, wavelength,
                                        heights, **options))


def amplitudes(n_film, n_sub):
    return (1 - n_film) / (1 + n_film), (n_film - n_sub) / (n_film + n_sub)


def formula_swing(n_film, n_sub, wavelength, thickness):
    top, bottom = amplitudes(n_film, n_sub)
    absorption = 4 * np.pi * complex(n_film).imag / wavelength
    x = abs(top * bottom) * np.exp(-absorption * thickness)
    return 4 * x / (1 + x ** 2)


# Rough typical values for an organic EUV resist on silicon
wavelength = 13.5
thickness = 30.0
n_resist = 0.98 + 0.005j
n_silicon = 0.999 + 0.002j

r01, r12 = amplitudes(n_resist, n_silicon)
alpha = 4 * np.pi * n_resist.imag / wavelength
q = 4 * np.pi * n_resist.real / wavelength
period = 2 * np.pi / q
heights = one_period(n_resist, wavelength, thickness)
film = integrate_film(n_resist, n_silicon, wavelength, heights)
matched = integrate_film(n_resist, n_resist, wavelength, heights)
centre = len(heights) // 2

# Surface reflection, and the half-index-difference approximations
assert np.allclose(matched["reflection"], r01, rtol=0, atol=1e-8)
assert abs((1 - n_resist) / 2 / r01 - 1) < 0.02
assert abs((n_resist - n_silicon) / 2 / r12 - 1) < 0.02

# Energy balance: absorbed power follows from the field inside the film
absorbed = alpha * n_resist.real * heights * film["mean"]
balance = 1 - abs(film["reflection"]) ** 2 - film["transmittance"]
assert np.allclose(absorbed, balance, rtol=0, atol=1e-7)

# Foot dose and depth-averaged dose, point by point
phase = np.exp(1j * q * heights)
decay = np.exp(-alpha * heights)
coupling = 1 / abs(1 + r01 * r12 * phase * decay) ** 2
foot_ratio = film["foot"] / matched["foot"]
assert np.allclose(foot_ratio, abs(1 + r12) ** 2 * coupling,
                   rtol=0, atol=1e-7)
beer = (1 - decay) / (alpha * heights)
fringe = 2 * decay * (r12 * (phase - 1) / (1j * q * heights)).real
mean_formula = coupling * (1 + abs(r12) ** 2 * decay + fringe / beer)
mean_ratio = film["mean"] / matched["mean"]
assert np.allclose(mean_ratio, mean_formula, rtol=0, atol=1e-7)

# Swing law; damping across the window sets the tolerance
metal_film, metal_thickness = 0.95 + 0.02j, 20.0
duv_film, duv_silicon = 1.7 + 0.02j, 0.9 + 2.8j
duv_wavelength, duv_thickness = 193.0, 200.0
mirror_index = 5.0
cases = {"organic": (n_resist, n_silicon, wavelength, thickness),
         "metal": (metal_film, n_silicon, wavelength, metal_thickness),
         "duv": (duv_film, duv_silicon, duv_wavelength, duv_thickness),
         "mirror": (n_resist, mirror_index, wavelength, thickness)}
swing = {}
for name, case in cases.items():
    swing[name] = numerical_swing("foot", *case)
    damping = np.pi * case[0].imag / case[0].real
    assert abs(swing[name] / formula_swing(*case) - 1) < damping + 0.01
assert swing["organic"] < 1e-3
assert swing["metal"] > 1e-3
assert swing["mirror"] > 20 * swing["organic"]
assert swing["duv"] > 0.1

# Causes: quadratic growth with contrast; film absorption is not needed
contrast_swings = [numerical_swing("foot", 1 - 0.02 * scale,
                                   1 - 0.001 * scale, wavelength, thickness)
                   for scale in (1, 2)]
contrast_ratio = contrast_swings[1] / contrast_swings[0]
assert abs(contrast_ratio / 4 - 1) < 0.04
clear_swing = numerical_swing("foot", n_resist.real, n_silicon,
                              wavelength, thickness)
assert clear_swing < 1e-3

# Standing wave in depth, over the lowest fringe
low = np.linspace(0.01, period, 401)
standing = peak_to_valley(relative_dose("profile", n_resist, n_silicon,
                                        wavelength, low))
assert abs(standing / (4 * abs(r12)) - 1) < 0.04


def beer_mean(depth):
    return (1 - np.exp(-alpha * depth)) / (alpha * depth)


def mean_swing_formula(depth):
    residue = 1j / (q * depth * beer_mean(depth))
    return 4 * np.exp(-alpha * depth) * abs(r12) * abs(r01 + residue)


# The fringe residue falls about as 1/D across the window: 10% tolerance
mean_swing = peak_to_valley(mean_ratio)
assert abs(mean_swing / mean_swing_formula(thickness) - 1) < 0.10
limit_thickness = brentq(lambda d: mean_swing_formula(d) - 1e-3, 10, 200)
limit_swing = numerical_swing("mean", n_resist, n_silicon,
                              wavelength, limit_thickness)
assert abs(limit_swing / 1e-3 - 1) < 0.10
crossover = brentq(lambda d: 1 / (q * d * beer_mean(d)) - abs(r01), 10, 500)

# Neglected effects, with rough typical inputs
aperture = 0.33
oblique_swing = numerical_swing("foot", n_resist, n_silicon, wavelength,
                                thickness, sine=aperture)
oxide_index, oxide_thickness = 0.98 + 0.01j, 1.5
oxide_swing = numerical_swing("foot", n_resist, n_silicon, wavelength,
                              thickness, under=(oxide_index, oxide_thickness))
bandwidth = 0.02
band = wavelength * (1 + bandwidth * np.linspace(-0.5, 0.5, 9))
band_curve = np.mean([relative_dose("foot", n_resist, n_silicon, w, heights)
                      for w in band], axis=0)
band_swing = peak_to_valley(band_curve)

log_slope = np.polyfit(heights, np.log(matched["foot"]), 1)[0]
assert abs(log_slope / -alpha - 1) < 1e-5
loss_per_nm = 1 - np.exp(-alpha)

dose_mj = 30.0
column_side = 10.0
photon_energy = constants.h * constants.c / (wavelength * 1e-9)
incident_photons = dose_mj * 10 * (column_side * 1e-9) ** 2 / photon_energy
absorbed_fraction = absorbed[centre]
absorbed_photons = incident_photons * absorbed_fraction
shot_noise = 1 / np.sqrt(absorbed_photons)
random = np.random.default_rng(7)
arrivals = random.poisson(incident_photons, 200000)
captures = random.binomial(arrivals, absorbed_fraction)
assert abs(captures.std() / captures.mean() / shot_noise - 1) < 0.01

blur = 2.0
blur_factor = np.exp(-(q * blur) ** 2 / 2)
blur_integral = quad(lambda s: np.cos(q * s) * np.exp(-s**2 / (2 * blur**2))
                     / (blur * np.sqrt(2 * np.pi)), -10 * blur, 10 * blur,
                     limit=200)[0]
assert abs(blur_integral - blur_factor) < 1e-7

print("INPUTS (rough typical values)")
print(f"wavelength: {wavelength:.1f} nm")
print(f"resist thickness: {thickness:.1f} nm")
print(f"resist index: {n_resist.real:.3f} + {n_resist.imag:.3f} i")
print(f"silicon index: {n_silicon.real:.3f} + {n_silicon.imag:.3f} i")
print("ORGANIC RESIST ON SILICON")
print(f"r01: {r01.real:.5f} {r01.imag:+.5f} i")
print(f"r12: {r12.real:.5f} {r12.imag:+.5f} i")
print(f"|r01|: {100 * abs(r01):.3f} %")
print(f"|r12|: {100 * abs(r12):.3f} %")
print(f"|r01 r12|: {abs(r01 * r12):.3e}")
print(f"absorption coefficient alpha: {alpha:.5f} 1/nm")
print(f"exp(-alpha D): {np.exp(-alpha * thickness):.4f}")
print(f"fringe wavenumber q: {q:.4f} 1/nm")
print(f"thickness period: {period:.3f} nm")
print(f"foot-dose swing, formula: {100*formula_swing(*cases['organic']):.4f} %")
print(f"foot-dose swing, wave equation: {100*swing['organic']:.4f} %")
print(f"standing wave, 4|r12|: {400 * abs(r12):.3f} %")
print(f"standing wave, wave equation: {100 * standing:.3f} %")
print(f"Beer mean B: {beer_mean(thickness):.4f}")
print(f"fringe residue 1/(qDB): {1/(q*thickness*beer_mean(thickness)):.5f}")
print(f"mean-dose swing, formula: {100*mean_swing_formula(thickness):.4f} %")
print(f"mean-dose swing, wave equation: {100 * mean_swing:.4f} %")
print(f"mean-dose swing is 0.1 % at D: {limit_thickness:.1f} nm")
print(f"residue equals |r01| at D: {crossover:.1f} nm")
print("CAUSES AND COMPARISONS (foot-dose swing)")
print(f"lossless contrast doubled, swing ratio: {contrast_ratio:.3f}")
print(f"film absorption removed: {100 * clear_swing:.4f} %")
print(f"substrate index {mirror_index:.1f}: {100 * swing['mirror']:.3f} %")
print(f"high-contrast film index: {metal_film.real:.2f} + {metal_film.imag:.2f} i")
print(f"its thickness: {metal_thickness:.1f} nm")
print(f"its swing: {100 * swing['metal']:.4f} %")
print(f"DUV wavelength: {duv_wavelength:.1f} nm")
print(f"DUV thickness: {duv_thickness:.1f} nm")
print(f"DUV resist index: {duv_film.real:.2f} + {duv_film.imag:.2f} i")
print(f"DUV silicon index: {duv_silicon.real:.2f} + {duv_silicon.imag:.2f} i")
print(f"DUV swing: {100 * swing['duv']:.2f} %")
print("NEGLECTED EFFECTS")
print(f"angle at aperture {aperture:.2f}: {np.degrees(np.arcsin(aperture)):.2f} deg")
print(f"s-polarized swing there: {100 * oblique_swing:.4f} %")
print(f"oxide index: {oxide_index.real:.2f} + {oxide_index.imag:.2f} i")
print(f"oxide thickness: {oxide_thickness:.1f} nm")
print(f"swing with oxide: {100 * oxide_swing:.4f} %")
print(f"full bandwidth, flat spectrum: {100 * bandwidth:.1f} %")
print(f"swing with bandwidth: {100 * band_swing:.4f} %")
print(f"foot-dose loss per added nm: {100 * loss_per_nm:.3f} %")
print(f"incident dose: {dose_mj:.1f} mJ/cm2")
print(f"photon energy: {photon_energy / constants.e:.2f} eV")
print(f"absorbed fraction: {100 * absorbed_fraction:.2f} %")
print(f"column side: {column_side:.1f} nm")
print(f"absorbed photons in column: {absorbed_photons:.1f}")
print(f"relative shot noise: {100 * shot_noise:.2f} %")
print(f"electron blur, standard deviation: {blur:.1f} nm")
print(f"standing-wave factor after blur: {blur_factor:.3f}")
print("no test failed")
```

Output:

```
INPUTS (rough typical values)
wavelength: 13.5 nm
resist thickness: 30.0 nm
resist index: 0.980 + 0.005 i
silicon index: 0.999 + 0.002 i
ORGANIC RESIST ON SILICON
r01: 0.01009 -0.00255 i
r12: -0.00960 +0.00155 i
|r01|: 1.041 %
|r12|: 0.972 %
|r01 r12|: 1.012e-04
absorption coefficient alpha: 0.00465 1/nm
exp(-alpha D): 0.8697
fringe wavenumber q: 0.9122 1/nm
thickness period: 6.888 nm
foot-dose swing, formula: 0.0352 %
foot-dose swing, wave equation: 0.0353 %
standing wave, 4|r12|: 3.888 %
standing wave, wave equation: 3.854 %
Beer mean B: 0.9333
fringe residue 1/(qDB): 0.03915
mean-dose swing, formula: 0.1284 %
mean-dose swing, wave equation: 0.1342 %
mean-dose swing is 0.1 % at D: 37.9 nm
residue equals |r01| at D: 144.7 nm
CAUSES AND COMPARISONS (foot-dose swing)
lossless contrast doubled, swing ratio: 4.084
film absorption removed: 0.0390 %
substrate index 5.0: 2.440 %
high-contrast film index: 0.95 + 0.02 i
its thickness: 20.0 nm
its swing: 0.2025 %
DUV wavelength: 193.0 nm
DUV thickness: 200.0 nm
DUV resist index: 1.70 + 0.02 i
DUV silicon index: 0.90 + 2.80 i
DUV swing: 58.88 %
NEGLECTED EFFECTS
angle at aperture 0.33: 19.27 deg
s-polarized swing there: 0.0440 %
oxide index: 0.98 + 0.01 i
oxide thickness: 1.5 nm
swing with oxide: 0.0455 %
full bandwidth, flat spectrum: 2.0 %
swing with bandwidth: 0.0347 %
foot-dose loss per added nm: 0.464 %
incident dose: 30.0 mJ/cm2
photon energy: 91.84 eV
absorbed fraction: 13.02 %
column side: 10.0 nm
absorbed photons in column: 265.5
relative shot noise: 6.14 %
electron blur, standard deviation: 2.0 nm
standing-wave factor after blur: 0.189
no test failed
```
